Why the scaled island-size distribution need not vanish at zero size

Atoms land on a flat crystal surface, hop until they meet, and form islands. Suppose that a pair of atoms never breaks up and that islands do not move. As deposition goes on, the islands grow, and their size histogram, divided by suitable averages, tends towards a fixed curve. The curve may have a hump near the mean size. What does it do at the left edge, where islands are much smaller than the mean?

One answer seems natural. Small islands soon become large ones, so the curve should fall to zero at zero size. The empirical Amar-Family form has this property built in. But new pairs are being formed all the time, and each must pass through every small size on its way up. A case that can be solved by hand shows that this supply can keep the curve above zero.

**Quantities and conventions**

Let θ be the coverage, the number of deposited atoms per surface site. It serves as the clock, since the flux F is constant. Let N₁ be the number of single atoms (monomers) per site, N_s the number of islands of size s ≥ 2 per site, N the sum of all N_s with s ≥ 2, and S the mean island size. When few atoms remain monomers, S = θ/N. The scaling form is

N_s = (θ/S²) f(x), x = s/S.

For large S, sums over s become integrals, with ds = S dx. The total number then gives N = (θ/S) ∫f dx, and the total mass gives θ = θ ∫x f dx. Since N = θ/S, both integrals equal 1. The prefactor can also be written θ/S² = N/S, so that f = N_s S/N.

A finite f(0) does not mean that small islands are common. The fraction of islands that are pairs is N₂/N = f/S, which tends to zero as S grows. The question is whether it falls as 1/S or faster.

**The counter-example: every island captures equally well**

Let monomers meet islands at a rate independent of island size, and treat islands as points. Let R = D/F be the ratio of monomer diffusion to deposition, and set all capture numbers to 1. In this mean-field model

dN₁/dθ = 1 − 2R N₁² − R N₁ N,
dN/dθ = R N₁²,
dN₂/dθ = R N₁² − R N₁ N₂,
dN_s/dθ = R N₁ (N_{s−1} − N_s), s ≥ 3.

The 1 in the first line is deposition. The factor 2 is there because a nucleation event uses two monomers but makes one island.

After a short initial stage, monomers are captured almost as fast as they arrive, and nucleation uses few of them. The first line then reduces to R N₁ N = 1, or N₁ = 1/(R N). Put this into the second line:

dN/dθ = 1/(R N²).

Multiply by N² and integrate, neglecting the initial stage:

N³/3 = θ/R, so N = (3θ/R)^(1/3).

The mean size follows:

S = θ/N = (R/3)^(1/3) θ^(2/3).

For R = 10⁸ and θ = 0.2, N = (6 × 10⁻⁹)^(1/3) = 0.00182 and S = 110. Numerical integration of the full equations gives 111.3.

To find the size distribution, follow islands from birth. During dθ each island captures on average R N₁ dθ = dθ/N atoms, whatever its size. An island born at coverage θ′ has therefore gained, by coverage θ,

s = ∫ dθ″/N(θ″) = (R/3)^(1/3) ∫ θ″^(−1/3) dθ″ = (3/2)(S − S′),

where the integrals run from θ′ to θ and S′ is the mean size at θ′. The initial two atoms are negligible beside S. Captures are random, so s scatters by about √s, but relative to S this scatter vanishes as S grows. Dividing by S and solving for the birth time gives

S′/S = 1 − 2x/3.

Older islands are larger. The islands larger than xS are those already present at θ′, so their fraction of the total is

G(x) = N(θ′)/N(θ) = (θ′/θ)^(1/3).

Because S grows as θ^(2/3), θ′/θ = (S′/S)^(3/2), and so

G(x) = (S′/S)^(1/2) = (1 − 2x/3)^(1/2), 0 ≤ x ≤ 3/2.

The distribution is minus the slope of G:

f(x) = −dG/dx = (1/3)(1 − 2x/3)^(−1/2).

Hence f(0) = 1/3. The norm is right because G falls from 1 to 0. The mean is right because ∫x f dx = ∫G dx = (3/2)(2/3) = 1.

The pair equation gives the same value by another road. Pairs form at the rate R N₁² and are lost at the rate R N₁ N₂. If these nearly balance, N₂ = N₁ = 1/(R N), and

N₂ S/N = S/(R N²) = θ/(R N³) = 1/3,

where S = θ/N and then N³ = 3θ/R were used. The number of pairs does fall as N rises, but the unit N/S in which f measures it falls in the same proportion.

The full equations, with the monomer density kept as a variable, test the limit. For R = 10⁸ they give N₂S/N = 0.3547 at S = 55.9 and 0.3440 at S = 111.3. If the leading error is proportional to 1/S, it cancels in

(111.3 × 0.3440 − 55.9 × 0.3547)/(111.3 − 55.9) = 0.333.

The curve reaches the axis at one third, and a requirement that f(0) = 0 is false for this model.

**The correct general statement**

Real capture rates depend on island size. Let K_s be the number of atoms captured by one island of size s per unit coverage, and let K̄ be the average over all islands. Define

C(x) = K_s/K̄ at s = xS, w = d ln S/d ln θ.

Assume that:

1. Islands do not shrink, move or merge, and they grow by one atom at a time.
2. Nearly all deposited atoms are in islands.
3. S is large, w has settled to a constant below 1, and f and C depend on x alone.
4. C(x) tends to a finite positive value C(0) as x → 0.

Then

f(0) = (1 − w)/C(0),

which is greater than zero.

**Proof**

First find K̄. Each deposited atom stays a monomer, helps to form a pair, or is captured by an island:

1 = dN₁/dθ + 2 dN/dθ + K̄ N.

The first term is negligible by assumption 2. For the second, N = θ/S gives d ln N/d ln θ = 1 − w, and therefore

dN/dθ = (1 − w) N/θ = (1 − w)/S,

which vanishes for large S. To leading order K̄ N = 1, so K̄ = 1/N = S/θ.

Now count the islands larger than a fixed size m. Call their density M. Islands do not shrink, so M changes only when an island of size m captures an atom:

dM/dθ = K_m N_m.

With x = m/S, the right side is

K_m N_m = (S/θ) C(x) (θ/S²) f(x) = C(x) f(x)/S.

For the left side, let G(x) be the integral of f from x to infinity. Then M = (θ/S) G(m/S). Differentiate at fixed m. The prefactor changes at the rate (1 − w)/S, as found above. The argument changes at the rate

dx/dθ = −(m/S²) dS/dθ = −x w/θ,

and dG/dx = −f. The two minus signs cancel:

dM/dθ = (1 − w) G/S + (θ/S)(−f)(−x w/θ) = [(1 − w) G + w x f]/S.

Equate the two sides and multiply by S:

C(x) f(x) = w x f(x) + (1 − w) G(x).

Collect the terms in f and divide:

f(x) = (1 − w) G(x)/[C(x) − w x].

As x → 0, G → 1 because f is normalized, and the denominator tends to C(0). This gives the stated result. No value of f(0) was assumed at any point.

The equation before the last has a direct meaning. Its left side is the flow of islands past the fixed size m, which at that moment lies at x = m/S. On the right, (1 − w)G supplies the growth in number of the islands above x. The term w x f arises because the mark x = m/S slides to the left as S increases. At x = 0 this sliding term is absent, and the flow must equal the whole nucleation rate.

**A family of capture laws**

The formula can be tried on capture rates that do depend on size. Take

C(x) = c₀ + (1 − c₀) x.

Its average over islands is 1, as the definition of C requires, because the mean of x is 1. Differentiate the flow equation, using dG/dx = −f and a prime for d/dx:

C′f + C f′ = w f + w x f′ − (1 − w) f.

Collecting terms gives

(C − w x) f′ = (2w − 1 − C′) f.

For the linear law C′ = 1 − c₀. With g = w + c₀ − 1,

f′/f = (2w − 2 + c₀)/(c₀ − g x).

For g > 0 the integral is a power law that ends at x = c₀/g:

f(x) = f(0) (1 − g x/c₀)^p, p = (2 − 2w − c₀)/g.

Normalization now fixes f(0) without using the flow at x = 0. Since p + 1 = (1 − w)/g,

1 = f(0) (c₀/g)/(p + 1) = f(0) c₀/(1 − w).

This again gives f(0) = (1 − w)/c₀. Setting c₀ = 1 and w = 2/3 recovers the counter-example.

The mean-field equations were also integrated with c₀ = 0.6 and c₀ = 1.3, keeping the average capture number constant so that w stays 2/3. Extrapolated in 1/S as before, the pair density gives 0.555 for c₀ = 0.6, where the formula gives 0.556. For c₀ = 1.3 both give 0.256. The poorer the small islands are at capturing, the longer they stay small, and the higher the left edge stands. At x = 0.5 and S ≈ 111, without extrapolation, the integrated curves for the three values of c₀ lie about 3 % above the scaling solutions.

**What the Amar-Family form would require**

For irreversible growth with stable pairs, the form is

f(x) = A x exp(−a x^(1/a)).

Its slope vanishes at x = 1, and unit norm and unit mean fix a = 0.27 and A = 1.11. For any such curve the flow equation can be turned round to ask which capture law would produce it:

C(x) = w x + (1 − w) G(x)/f(x).

At small x, G → 1 and f → A x, so

C(x) → (1 − w)/(A x).

With w = 2/3, the required C is 0.86 at x = 0.5, but 3.1 at x = 0.1 and 30 at x = 0.01. For a pair, x = 2/S, and its capture rate relative to the average island would have to grow in proportion to S. The smallest islands would need to be the best collectors, without bound. The form may still describe the hump. It cannot be the small-size limit when nucleation continues and relative capture stays finite.

**Where the result changes**

If w = 1, the island density no longer grows, and the flow equation becomes (C − x) f = 0. Wherever C differs from x, f must vanish. With C(0) > 0 the curve is then empty near zero size, as expected when no new islands arrive.

If C(0) = 0, small islands linger and f diverges at the left edge. The divergence must be weak enough for the norm to remain finite.

Few-atom islands may also capture at a rate that does not join smoothly onto C(x). Let C₂ be the relative rate for pairs. When the pair density changes slowly, K₂N₂ equals the nucleation rate, and the same algebra gives N₂S/N = (1 − w)/C₂. The pair point of a histogram can then lie off the continuous curve, but for finite C₂ it still does not go to zero.

**A simulated surface at finite size**

A lattice simulation has no prescribed capture law. Monomers hop at random on a square lattice and islands are single sites that record their size, so the capture rate of pairs is an outcome. The parameters are rough values in the regime of iron on Fe(100): hop barrier 0.45 eV, attempt rate 10¹³ per second, flux 0.01 monolayers (ML) per second and cell edge 0.287 nm. Four boxes of 170 × 170 sites were grown to 0.1 ML, and the pair data were averaged from 0.03 to 0.1 ML. The flux was the same at both temperatures.

At 260 K a monomer hops 1.89 × 10⁴ times per second, so the ratio of hop rate to flux is 1.89 × 10⁶. At the end there are 0.0063 islands per site, or 0.077 per nm², with a mean size of 15.8 atoms. The growth of N gives w = 0.607. Pairs capture at C = 0.95 ± 0.05 times the average rate, where the error is the standard error over the four boxes. The formula then predicts

(1 − w)/C = 0.393/0.949 = 0.41.

The measured pair value is 0.46 ± 0.02, at a mean x of 0.175. The Amar-Family form gives 0.19 there and would need C = 2.1.

The measured value is 11 % above the prediction. Much of this follows from a term dropped in the proof. Nucleation uses two atoms per new island, so K̄N is not 1 but about 1 − 2(1 − w)/S. The mean x of pairs corresponds to S = 2/0.175 = 11.4, which gives 1 − 0.069 and raises f by about 7 %. The remainder was not separated into changes in the pair and monomer densities, averaging and noise.

At 230 K the islands are smaller, 7.5 atoms at the end, and the correction is larger. Here w = 0.494 and C = 0.94, so the formula gives 0.54, while the measured value is 0.70 ± 0.03 at x = 0.353. The same estimate, with S = 2/0.353 = 5.7, accounts for a rise of about 22 % out of 30 %.

Between the two temperatures the pair value falls roughly as x^0.6. The Amar-Family form would fall almost in proportion to x, and a settled scaling curve with finite f(0) would level off. These runs have not reached that plateau. The fall does not come from C, which hardly changes. It comes from 1 − w, which drops from 0.506 to 0.393, and from the shrinking finite-size excess. If w went on to 2/3 and C stayed near 0.95, the limit would be 0.333/0.95 = 0.35. That is a conjecture from two small sizes, not a result of the simulation, and it concerns point islands only.

Halving the box edge at 230 K changed N by 6.7 %. The smaller boxes used different random numbers, so this figure contains sampling noise as well as any effect of box size. Ten boxes of 85 × 85 and one of 270 × 270 sites differ in N by only 2 %, so no trend with box size shows above the noise. The last digits of the simulated values are not fixed. Across these boxes at 230 K the final size lies between 7.2 and 7.5, C between 0.91 and 0.94, and the pair value between 0.70 and 0.75. At 260 K a box of 320 × 320 gives w = 0.60 and a pair value of 0.47. Nor has w settled: at 230 K it rises from about 0.43 below 0.055 ML to about 0.55 above it.

**Beside a real surface**

The temperatures lie below room temperature, chosen so that the simulated islands stay small, and the barriers are rough. With a pair bond of 0.5 eV, also rough, a pair breaks up about 4 × 10⁻⁶ times per second at 260 K, while an island gains 0.01/0.0063 = 1.6 atoms per second. Break-up is negligible for these numbers. Pair diffusion was left out. With the same attempt rate, a pair would hop more often than it captures an atom if its barrier were below about 0.66 eV. Since it usually needs many hops to reach another island, the histogram would change markedly only at a lower barrier.

Real islands also cover an area, while the simulated ones are points. A compact island captures more as it spreads, and this cuts nucleation even before islands merge. When the islands are grown as compact patches with the same rates at 260 K, without merging and with atoms that land on top added to the island, one box of 300 × 300 sites gives N = 0.0038, S = 26, w = 0.78 and C = 0.53 ± 0.06 for pairs. The point-island values of N, S, w and C therefore do not carry over to a real surface. The pair value stays near 0.45, because 1 − w and C fall together, while the Amar-Family form gives 0.13 there. Merging is a further effect, estimated here from the point islands. If each simulated island at 260 K and 0.1 ML is drawn as a disc of its true area, 15 % of them touch another. Were they to merge two by two, N would fall by about 8 %, and ln N by about 0.08. If merging were negligible at 0.03 ML, the value of 1 − w read from N would drop by 0.08/ln(0.10/0.03) = 0.07, from 0.39 to about 0.33. Pairs would still be supplied by nucleation, so (1 − w)/C would then understate f(0). With merging, 1 − w must be replaced by θ/N times the nucleation rate itself. On a real surface, up to 10 % of the arriving atoms would also land on top of islands at the final coverage, and some of them may start a second layer. In the model an island occupies one site, so nearly all of these atoms start as monomers instead.

To judge from a measured histogram whether the left edge stays above zero, it is therefore safer to follow N₂S/N as S increases than to fit a curve that is zero at the origin by construction. This holds where pairs are stable and immobile and merging is rare. The limit of N₂S/N equals f(0) only if pairs capture at the relative rate C(0); otherwise the next few sizes are needed to find the height of the curve. The values behind the rate-equation figures and the four-box point-island figures are in the numerical output.

Values computed for the example and the checks

```
Rate equations, D/F = 1e8, coverages 0.07 and 0.2 ML
 C(0)=0.6: S=55.9, 111.2; pair f=0.5795, 0.5675
   extrapolated f(0)=0.5554, (1-w)/C(0)=0.5556
   f(0.5): integrated 0.5349, scaling solution 0.5217
 C(0)=1.0: S=55.9, 111.3; pair f=0.3547, 0.3440
   extrapolated f(0)=0.3332, (1-w)/C(0)=0.3333
   f(0.5): integrated 0.4204, scaling solution 0.4082
 C(0)=1.3: S=55.9, 111.3; pair f=0.2748, 0.2655
   extrapolated f(0)=0.2562, (1-w)/C(0)=0.2564
   f(0.5): integrated 0.3583, scaling solution 0.3477
Amar-Family form: a=0.2715, A=1.1091
 C needed at x=0.5: 0.863 (w=2/3)
 C needed at x=0.1: 3.056 (w=2/3)
 C needed at x=0.01: 30.059 (w=2/3)
Fe(100)-like, rough: barrier 0.45 eV, pair bond 0.5 eV,
 attempt 1e+13 /s, flux 0.01 ML/s, cell edge 0.287 nm
 4 boxes of 170x170 sites; averages over coverage 0.03-0.1 ML
T=230 K: hop rate 1.379e+03 /s, hop/flux 1.379e+05
 end: N=0.01320 per site = 0.1603 /nm^2, S=7.49 atoms
 w=0.494, pairs: mean x=0.353, C=0.940 +- 0.013
 pair f=0.702 +- 0.030, (1-w)/C=0.538, Amar-Family f=0.389
T=260 K: hop rate 1.894e+04 /s, hop/flux 1.894e+06
 end: N=0.00633 per site = 0.0769 /nm^2, S=15.76 atoms
 w=0.607, pairs: mean x=0.175, C=0.949 +- 0.050
 pair f=0.459 +- 0.020, (1-w)/C=0.414, Amar-Family f=0.194
C that Amar-Family needs for 260 K pairs: 2.097
Exponent of pair f against x, 230 to 260 K: 0.606 (Amar-Family 0.992)
Box halved to 85 sites, 230 K: N shifts by 6.7 %
Neglected effects at 260 K, end of growth:
 landing on top of islands: up to 10 % of atoms
 islands in contact if drawn as discs: 15.2 %
 atoms still monomers: 0.199 %
 growth rate per island 1.579 /s, pair break-up 3.85e-06 /s
 pair processes compete below a barrier of 0.660 eV
```
